# Double-gate film electrostatics across the trigonometric and hyperbolic regimes: verification in Python

```python
"""Undoped double-gate film with independent gates.
Result under test: psi'' = kappa*exp(psi) on 0<xi<1 with
  psi'(0) = -r1*(g1-psi(0)),  psi'(1) = r2*(g2-psi(1))
is solved by u = exp(-psi/2), u'' = lam*u, with the entire functions
  c(z) = sum z^k/(2k)!,  s(z) = sum z^k/(2k+1)!
and one scalar root search, for either sign of lam.
psi: potential over thermal voltage; g1,g2: gate drives in the same unit;
r1,r2: oxide over film capacitance; lam = (psi'^2 - 2 kappa exp(psi))/4.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import lambertw


def entire(z):
    """Return c(z), s(z) and ds/dz."""
    if abs(z) < 0.5:
        c = sum(z**k / math.factorial(2*k) for k in range(12))
        s = sum(z**k / math.factorial(2*k + 1) for k in range(12))
        ds = sum(k * z**(k-1) / math.factorial(2*k + 1) for k in range(1, 12))
        return c, s, ds
    w = math.sqrt(abs(z))
    if z > 0:
        c, s = math.cosh(w), math.sinh(w) / w
    else:
        c, s = math.cos(w), math.sin(w) / w
    return c, s, (c - s) / (2*z)


def shoot(psi, g, r, kappa):
    """From one surface to the other; None if a pole lies in the film."""
    slope = -r * (g - psi)
    drive = kappa * math.exp(psi)
    lam = (slope**2 - 2*drive) / 4
    if lam <= -math.pi**2:
        return None
    c, s, ds = entire(lam)
    ratio = c - slope*s/2
    if ratio <= 0:
        return None
    rate = lam*s - slope*c/2
    dlam = (slope*r - drive) / 2
    dratio = (s - slope*ds)/2 * dlam - r*s/2
    drate = ((s + c)/2 - slope*s/4) * dlam - r*c/2
    far = psi - 2*math.log(ratio)
    far_slope = -2*rate/ratio
    dfar = 1 - 2*dratio/ratio
    dfar_slope = -2*(drate/ratio - (rate/ratio)*(dratio/ratio))
    return lam, slope, far, far_slope, dfar, dfar_slope


def solve_film(g1, g2, r1, r2, kappa):
    """psi(0), psi(1), lam, charge, psi'(0), psi'(1), evaluations."""
    if g2 > g1:
        b, a, lam, q, sb, sa, n = solve_film(g2, g1, r2, r1, kappa)
        return a, b, lam, q, -sa, -sb, n
    hi = g1 - (g1 - g2) / (1 + 1/r1 + 1/r2) / r1
    lo, x, stride = -math.inf, hi, 1.0
    for count in range(1, 201):
        end = shoot(x, g1, r1, kappa)
        new = math.inf
        if end is None:
            hi = x
        else:
            lam, slope, far, far_slope, dfar, dfar_slope = end
            miss = far_slope - r2*(g2 - far)
            step = miss / (dfar_slope + r2*dfar)
            if abs(step) < 1e-12:
                charge = kappa * entire(lam)[1] * math.exp((x + far)/2)
                return x, far, lam, charge, slope, far_slope, count
            if miss > 0:
                hi = x
            else:
                lo = x
            new = x - step
        if not lo < new < hi:
            if lo == -math.inf:
                new, stride = hi - stride, 2*stride
            else:
                new = (lo + hi)/2
        x = new
    raise RuntimeError("no convergence")


def profile(sol, xi):
    """Potential inside the film from its two surface values and lam."""
    a, b, lam = sol[:3]
    s = entire(lam)[1]
    out = []
    for x in xi:
        left = math.exp(-a/2) * (1-x) * entire(lam*(1-x)**2)[1]
        right = math.exp(-b/2) * x * entire(lam*x*x)[1]
        out.append(-2*math.log((left + right)/s))
    return np.array(out)


def crossing_drive(g1, r1, r2, kappa):
    """Lower-gate drive at which lam vanishes."""
    root = math.sqrt(2*kappa)
    y0 = 2*r1*lambertw(root*math.exp(g1/2)/(2*r1)).real
    y1 = y0/(1 + y0/2)
    return 2*math.log(y1/root) - y1/r2


# ---- independent solver: Chebyshev collocation of the nonlinear problem
M = 64
idx = np.arange(M + 1)
t_node = np.cos(np.pi*idx/M)
sign = np.where((idx == 0) | (idx == M), 2.0, 1.0) * (-1.0)**idx
gap = t_node[:, None] - t_node[None, :]
D = np.outer(sign, 1/sign) / (gap + np.eye(M + 1))
D -= np.diag(D.sum(axis=1))
D *= -2.0
node = (1 - t_node)/2
D2 = D @ D
moments = np.zeros(M + 1)
moments[0] = 1.0
weight = np.linalg.solve(
    np.polynomial.legendre.legvander(t_node, M).T, moments)


def collocation(g1, g2, r1, r2, kappa):
    tilt = (g2 - g1)/(1 + 1/r1 + 1/r2)
    psi = np.minimum(g1 + tilt/r1 + tilt*node, math.log(20/kappa))
    for _ in range(200):
        e = kappa*np.exp(psi)
        res = D2 @ psi - e
        jac = D2 - np.diag(e)
        res[0] = D[0] @ psi + r1*(g1 - psi[0])
        res[-1] = D[-1] @ psi - r2*(g2 - psi[-1])
        jac[0], jac[-1] = D[0], D[-1]
        jac[0, 0] -= r1
        jac[-1, -1] += r2
        delta = np.linalg.solve(jac, -res)
        psi = psi + delta
        if np.max(np.abs(delta)) < 1e-7:
            return psi
    raise RuntimeError("collocation did not converge")


# ---- example parameters (SI inside, engineering units in print)
q, kB, hbar, h, m0 = sc.e, sc.k, sc.hbar, sc.h, sc.m_e
temp, T, t1, t2 = 300.0, 10e-9, 1.5e-9, 2.5e-9
eps_s, eps_ox = 11.7*sc.epsilon_0, 3.9*sc.epsilon_0
n_i, V1 = 1e16, 0.8
vt = kB*temp/q
r1, r2 = eps_ox*T/(eps_s*t1), eps_ox*T/(eps_s*t2)
kappa = q*n_i*T**2/(eps_s*vt)
g1 = V1/vt
sheet_unit = eps_s*vt/(q*T)*1e-4
print(f"film {T*1e9:.1f} nm, oxides {t1*1e9:.1f} and {t2*1e9:.1f} nm")
print(f"relative permittivities: film {eps_s/sc.epsilon_0:.1f}, "
      f"oxide {eps_ox/sc.epsilon_0:.1f}")
print(f"temperature {temp:.0f} K, thermal voltage {vt*1e3:.3f} mV")
print(f"n_i = {n_i*1e-6:.1e} cm^-3, gate 1 at {V1:.2f} V")
print(f"kappa = {kappa:.4e}, r1 = {r1:.4f}, r2 = {r2:.4f} (no unit)")
print(f"sheet density unit eps_s*vt/(q*T) = {sheet_unit:.4e} cm^-2")

# ---- test: entire functions against hypergeometric functions
mp.mp.dps = 40
worst = 0.0
for z in (-9.8, -3.0, -0.5001, -0.4999, -1e-9, 0.0, 1e-12,
          0.4999, 0.5001, 50.0, 400.0):
    ref = (mp.hyp0f1(mp.mpf(1)/2, mp.mpf(z)/4),
           mp.hyp0f1(mp.mpf(3)/2, mp.mpf(z)/4),
           mp.hyp0f1(mp.mpf(5)/2, mp.mpf(z)/4)/6)
    for got, want in zip(entire(z), ref):
        worst = max(worst, float(abs(got - want)/(1 + abs(want))))
assert worst < 1e-13
print(f"entire functions: worst scaled error {worst:.1e}")

# ---- test: random biases and oxides against collocation
rng = np.random.default_rng(4)
err_psi = err_lam = err_charge = 0.0
most, n_trig, n_hyp = 0, 0, 0
for _ in range(40):
    ga, gb = rng.uniform(-0.6, 1.0, 2)/vt
    ra, rb = rng.uniform(0.4, 2.5, 2)
    sol = solve_film(ga, gb, ra, rb, kappa)
    ref = collocation(ga, gb, ra, rb, kappa)
    err_psi = max(err_psi, np.max(np.abs(profile(sol, node) - ref)))
    mid = M//2
    lam_ref = ((D[mid] @ ref)**2 - 2*kappa*math.exp(ref[mid]))/4
    err_lam = max(err_lam, abs(sol[2] - lam_ref)/(1 + abs(lam_ref)))
    charge_ref = kappa*(weight @ np.exp(ref))
    err_charge = max(err_charge, abs(sol[3]/charge_ref - 1))
    most = max(most, sol[6])
    n_trig += sol[2] < 0
    n_hyp += sol[2] > 0
assert err_psi < 1e-6 and err_lam < 1e-6 and err_charge < 1e-6
assert n_trig > 3 and n_hyp > 3
print(f"random cases: {n_trig} trigonometric, {n_hyp} hyperbolic")
print(f"worst error: psi {err_psi:.1e}, lam {err_lam:.1e}, "
      f"charge {err_charge:.1e} (relative)")
print(f"most evaluations in a random case: {most}")

# ---- test: admissible range of the starting potential
low, high = 0.0, g1
assert shoot(low, g1, r1, kappa) and shoot(high, g1, r1, kappa) is None
for _ in range(60):
    half = (low + high)/2
    if shoot(half, g1, r1, kappa) is None:
        high = half
    else:
        low = half
limit = low


def integrate(psi):
    def stop(x, y):
        return y[0] - 45.0
    stop.terminal = True
    return solve_ivp(lambda x, y: [y[1], kappa*math.exp(y[0])], (0, 1),
                     [psi, -r1*(g1 - psi)], method="DOP853",
                     rtol=1e-11, atol=1e-11, events=stop)


inside, outside = integrate(limit - 0.05), integrate(limit + 0.05)
assert inside.status == 0 and outside.status == 1
assert abs(inside.y[0, -1] - shoot(limit-0.05, g1, r1, kappa)[2]) < 1e-6
false_start = None
for psi in np.arange(limit + 0.01, limit + 5, 0.01):
    slope = -r1*(g1 - psi)
    lam = (slope**2 - 2*kappa*math.exp(psi))/4
    c, s, _ = entire(lam)
    if lam < -math.pi**2 and c - slope*s/2 > 0.1:
        false_start = psi
        break
assert false_start is not None
pole_run = integrate(false_start)
assert pole_run.status == 1
print(f"largest admissible psi(0) at this gate 1: {limit:.4f}")
print(f"false start psi(0) = {false_start:.4f}: u(1)>0 but pole at "
      f"xi = {pole_run.t[-1]:.4f}")

# ---- test: mismatch function rises and is convex; its slope is right
g_test = 0.2/vt


def mismatch(psi):
    e = shoot(psi, g1, r1, kappa)
    return e[3] - r2*(g_test - e[2]), e[5] + r2*e[4]


values = np.array([mismatch(p)[0]
                   for p in np.linspace(limit - 20, limit - 0.05, 300)])
assert np.all(np.diff(values) > 0) and np.all(np.diff(values, 2) > -1e-9)
for p in np.linspace(limit - 15, limit - 1, 8):
    fd = (mismatch(p + 1e-5)[0] - mismatch(p - 1e-5)[0])/2e-5
    assert abs(fd/mismatch(p)[1] - 1) < 1e-6

# ---- regime boundary and sweep of gate 2
g_cross = crossing_drive(g1, r1, r2, kappa)
V_cross = g_cross*vt
at_cross = solve_film(g1, g_cross, r1, r2, kappa)
ref = collocation(g1, g_cross, r1, r2, kappa)
lam_ref = ((D[M//2] @ ref)**2 - 2*kappa*math.exp(ref[M//2]))/4
assert abs(at_cross[2]) < 1e-9 and abs(lam_ref) < 1e-6


def at_bias(v2):
    return solve_film(g1, v2/vt, r1, r2, kappa)


fine = [at_bias(v)[2] for v in np.linspace(-0.6, 0.8, 141)]
assert np.all(np.diff(fine) < 0)
for v2 in (-0.6, -0.3, 0.0, 0.3, V_cross, 0.5, 0.6, 0.8):
    a, b, lam, charge, sa, sb, n = at_bias(v2)
    print(f"V2={v2:.4f} V: lam={lam:.5f}, phi1={a*vt:.5f} V, "
          f"phi2={b*vt:.5f} V, N={charge*sheet_unit:.4e} cm^-2, evals={n}")
print(f"lam = 0 at V2 = {V_cross:.5f} V (closed form)")
dv = 1e-4
below = (at_cross[2] - at_bias(V_cross - dv)[2])/dv
above = (at_bias(V_cross + dv)[2] - at_cross[2])/dv
assert abs(below/above - 1) < 1e-2
print(f"d(lam)/dV2 below and above: {below:.3f}, {above:.3f} V^-1")
V_min = brentq(lambda v: at_bias(v)[5], V_cross, V1, xtol=1e-12)
between = at_bias((V_cross + V_min)/2)
assert V_min > V_cross and between[2] < 0 and between[5] < 0
assert np.all(np.diff(profile(between, node)) < 0)
print(f"potential minimum enters the film at V2 = {V_min:.5f} V, "
      f"lam = {at_bias(V_min)[2]:.4f}")

# ---- test: rounding when starting at the higher or the lower gate
cold = at_bias(-0.6)


def far_precise(psi, g, r):
    psi, g, r, k = map(mp.mpf, (psi, g, r, kappa))
    slope = -r*(g - psi)
    w = mp.sqrt((slope**2 - 2*k*mp.exp(psi))/4)
    return psi - 2*mp.log(mp.cosh(w) - slope*mp.sinh(w)/(2*w))


g_cold = -0.6/vt
err_high = float(abs(shoot(cold[0], g1, r1, kappa)[2]
                     - far_precise(cold[0], g1, r1)))
err_low = float(abs(shoot(cold[1], g_cold, r2, kappa)[2]
                    - far_precise(cold[1], g_cold, r2)))
assert err_high < 1e-12 and err_low > 1e-10
print(f"rounding error of far psi at V2=-0.6 V: from higher gate "
      f"{err_high:.1e}, from lower gate {err_low:.1e}")

# ---- size of neglected effects
ml, mt = 0.92*m0, 0.19*m0
valleys = ((2, ml, mt), (4, mt, math.sqrt(ml*mt)))
Nc = 12*(2*math.pi*kB*temp/h**2)**1.5*math.sqrt(ml*mt*mt)


def quantum_ratio(psi, length):
    """Quantum over classical sheet density in the same potential."""
    a = length/(len(psi) - 1)
    total, ground = 0.0, math.inf
    for g, m_conf, m_plane in valleys:
        hop = hbar**2/(2*m_conf*a*a)/(kB*temp)
        lev = eigvalsh_tridiagonal(2*hop - psi[1:-1],
                                   -hop*np.ones(len(psi) - 3))
        total += g*m_plane*kB*temp/(math.pi*hbar**2)*np.exp(-lev).sum()
        ground = min(ground, lev[0])
    e = np.exp(psi)
    classical = Nc*a*(e.sum() - (e[0] + e[-1])/2)
    return total/classical, (ground + psi.max())*vt


wide = 100e-9
deficit = sum(g*h/math.sqrt(2*math.pi*mc*kB*temp)
              for g, mc, _ in valleys)/6/(2*wide)
assert abs(quantum_ratio(np.zeros(1001), wide)[0] - (1 - deficit)) < 2e-3
grid = np.linspace(0, 1, 601)
print(f"valley masses {ml/m0:.2f} and {mt/m0:.2f} m0, "
      f"Nc = {Nc*1e-6:.3e} cm^-3")
for name, v2 in (("V2=-0.6 V", -0.6), ("lam=0", V_cross), ("V2=0.8 V", 0.8)):
    ratio, ground = quantum_ratio(profile(at_bias(v2), grid), T)
    print(f"confinement, {name}: density ratio {ratio:.3f}, equivalent "
          f"shift {-vt*math.log(ratio)*1e3:.1f} mV")
    if name == "lam=0":
        ground_cross = ground


def fermi_half(eta):
    f = lambda y: 2*y*y/(1 + math.exp(min(y*y - eta, 700)))
    return 2/math.sqrt(math.pi)*quad(f, 0, 12)[0]


n_surf = n_i*math.exp(at_cross[0])
eta = brentq(lambda x: fermi_half(x) - n_surf/Nc, -20, 20)
print(f"surface density at lam=0: {n_surf*1e-6:.3e} cm^-3, degeneracy "
      f"shift {(eta - math.log(n_surf/Nc))*vt*1e3:.1f} mV")
print(f"holes at surface 2, V2=-0.6 V: "
      f"{n_i*math.exp(-cold[1])*1e-6:.2e} cm^-3")
N_A = 1e21
print(f"residual doping {N_A*1e-6:.0e} cm^-3: sheet {N_A*T*1e-4:.1e} cm^-2, "
      f"bow {q*N_A*T*T/(8*eps_s)*1e3:.3f} mV")
field1 = (V1 - cold[0]*vt)/t1*1e-8
field2 = (-0.6 - cold[1]*vt)/t2*1e-8
print(f"oxide fields at V2=-0.6 V: {field1:.2f} and "
      f"{abs(field2):.2f} MV/cm (magnitudes)")
barrier, m_ox = 3.1, 0.5*m0
drop = V1 - at_cross[0]*vt
action = quad(lambda y: 2*t1/hbar*math.sqrt(2*m_ox*q*(barrier - drop*y)),
              0, 1)[0]
leak = q*at_cross[3]*sheet_unit*(ground_cross*q/h)*math.exp(-action)
print(f"tunnelling barrier {barrier:.1f} eV, oxide mass {m_ox/m0:.1f} m0")
print(f"gate 1 tunnelling at lam=0: transmission {math.exp(-action):.1e}, "
      f"leakage of order {leak:.0e} A/cm^2")
hot, gap_eV = 358.15, 1.12
n_hot = n_i*(hot/temp)**1.5*math.exp(-gap_eV*q/(2*kB)*(1/hot - 1/temp))
vt_hot = kB*hot/q
k_hot = q*n_hot*T**2/(eps_s*vt_hot)
V_hot = vt_hot*crossing_drive(V1/vt_hot, r1, r2, k_hot)
print(f"at {hot:.2f} K (gap {gap_eV:.2f} eV): n_i = {n_hot*1e-6:.2e} cm^-3, "
      f"lam = 0 at V2 = {V_hot:.4f} V")


def lateral(k):
    return sum(math.atan(eps_ox/eps_s/math.tan(k*t)) for t in (t1, t2)) - k*T


k_lat = brentq(lateral, 1e6, 0.99*math.pi/(2*t2))
gate_length = 60e-9
print(f"source/drain decay length {1e9/k_lat:.2f} nm; factor at middle of "
      f"{gate_length*1e9:.0f} nm gate {math.exp(-k_lat*gate_length/2):.1e}")
print("all tests passed")
```

Output:

```
film 10.0 nm, oxides 1.5 and 2.5 nm
relative permittivities: film 11.7, oxide 3.9
temperature 300 K, thermal voltage 25.852 mV
n_i = 1.0e+10 cm^-3, gate 1 at 0.80 V
kappa = 5.9825e-08, r1 = 2.2222, r2 = 1.3333 (no unit)
sheet density unit eps_s*vt/(q*T) = 1.6715e+11 cm^-2
entire functions: worst scaled error 2.9e-16
random cases: 7 trigonometric, 33 hyperbolic
worst error: psi 2.7e-11, lam 1.2e-11, charge 2.2e-11 (relative)
most evaluations in a random case: 19
largest admissible psi(0) at this gate 1: 21.9980
false start psi(0) = 22.1880: u(1)>0 but pole at xi = 0.4406
V2=-0.6000 V: lam=149.34909, phi1=0.50659 V, phi2=-0.12610 V, N=1.3039e+11 cm^-2, evals=5
V2=-0.3000 V: lam=85.52689, phi1=0.54172 V, phi2=0.05862 V, N=6.1938e+11 cm^-2, evals=6
V2=0.0000 V: lam=35.91791, phi1=0.55841 V, phi2=0.23240 V, N=1.4677e+12 cm^-2, evals=6
V2=0.3000 V: lam=5.66713, phi1=0.56579 V, phi2=0.39329 V, N=2.5609e+12 cm^-2, evals=12
V2=0.4077 V: lam=-0.00000, phi1=0.56701 V, phi2=0.44296 V, N=3.0438e+12 cm^-2, evals=15
V2=0.5000 V: lam=-2.94152, phi1=0.56762 V, phi2=0.47838 V, N=3.5253e+12 cm^-2, evals=10
V2=0.6000 V: lam=-4.75760, phi1=0.56800 V, phi2=0.50830 V, N=4.1241e+12 cm^-2, evals=14
V2=0.8000 V: lam=-6.36464, phi1=0.56833 V, phi2=0.54824 V, N=5.4993e+12 cm^-2, evals=14
lam = 0 at V2 = 0.40771 V (closed form)
d(lam)/dV2 below and above: -40.587, -40.566 V^-1
potential minimum enters the film at V2 = 0.46634 V, lam = -2.0415
rounding error of far psi at V2=-0.6 V: from higher gate 1.3e-15, from lower gate 2.0e-06
valley masses 0.92 and 0.19 m0, Nc = 2.744e+19 cm^-3
confinement, V2=-0.6 V: density ratio 0.029, equivalent shift 91.2 mV
confinement, lam=0: density ratio 0.280, equivalent shift 32.9 mV
confinement, V2=0.8 V: density ratio 0.334, equivalent shift 28.4 mV
surface density at lam=0: 3.352e+19 cm^-3, degeneracy shift 11.0 mV
holes at surface 2, V2=-0.6 V: 1.31e+12 cm^-3
residual doping 1e+15 cm^-3: sheet 1.0e+09 cm^-2, bow 0.019 mV
oxide fields at V2=-0.6 V: 1.96 and 1.90 MV/cm (magnitudes)
tunnelling barrier 3.1 eV, oxide mass 0.5 m0
gate 1 tunnelling at lam=0: transmission 7.0e-09, leakage of order 6e-02 A/cm^2
at 358.15 K (gap 1.12 eV): n_i = 4.39e+11 cm^-3, lam = 0 at V2 = 0.3752 V
source/drain decay length 6.24 nm; factor at middle of 60 nm gate 8.2e-03
all tests passed
```
